# First-order decomposition in plug-flow and mixed reactors of equal residence time

## Problem

A precursor vapour A decomposes irreversibly in a hot vessel. The loss per unit volume and time is $kc$, where $c$ is the concentration of A and $k$ is a uniform rate constant. Gas enters a vessel of volume $V$ at a steady volumetric flow $Q$, with concentration $c_{\rm in}$, and leaves with $c_{\rm out}$. Temperature and pressure are uniform, and A is so dilute that its decomposition leaves $Q$ unchanged. The mean residence time is then $\tau=V/Q$, and the conversion is the fraction of the fed A that reacts,

$$X=1-\frac{c_{\rm out}}{c_{\rm in}} .$$

Two ideal vessels have the same $k$, $V$ and $Q$, chosen so that $k\tau=1$. In plug flow, every molecule stays for the same time and there is no mixing along the flow. In the mixed vessel, the composition is uniform and equal to that of the outlet.

(a) Estimate $X$ in each vessel without solving a differential equation. (b) Find it exactly. (c) Apply the results to a dilute hafnium precursor at low pressure, and find how far the neglected effects move them.

## Estimate by scaling

In steady state, what enters and does not leave has reacted:

$$Q(c_{\rm in}-c_{\rm out})=k\int c\,dV=kV\langle c\rangle ,$$

where $\langle c\rangle$ is the volume average. Division by $Qc_{\rm in}$ gives

$$X=k\tau\,\frac{\langle c\rangle}{c_{\rm in}} .\tag{1}$$

At equal $k\tau$, the vessel with the higher average concentration converts more. It remains to guess that average.

In the tube, $c$ falls from $c_{\rm in}$ to $(1-X)c_{\rm in}$. Half-way between these values lies $\langle c\rangle\approx(1-X/2)c_{\rm in}$. With $k\tau=1$, equation (1) becomes $X\approx1-X/2$, so $X\approx2/3$.

In the mixed vessel the concentration is $(1-X)c_{\rm in}$ everywhere. Equation (1) becomes $X=1-X$, so $X=1/2$. No guess was needed here, because the average is known from the definition of the vessel.

## Exact solution

**Plug flow.** Let $v$ be the volume between the inlet and a given cross-section. For a slice $dv$, inflow minus outflow equals reaction:

$$Qc-Q(c+dc)=kc\,dv\quad\Rightarrow\quad \frac{dc}{c}=-\frac{k}{Q}\,dv .$$

Integration from $v=0$ to $v=V$ gives $\ln(c_{\rm out}/c_{\rm in})=-kV/Q=-k\tau$. Therefore

$$X_{\rm plug}=1-e^{-k\tau}\;\longrightarrow\;1-\frac1e=0.632\qquad(k\tau=1).$$

**Mixed vessel.** The whole vessel has the outlet concentration, so one balance suffices:

$$Qc_{\rm in}=Qc_{\rm out}+kVc_{\rm out}\quad\Rightarrow\quad\frac{c_{\rm out}}{c_{\rm in}}=\frac1{1+k\tau}.$$

Subtracting this from one gives

$$X_{\rm mixed}=\frac{k\tau}{1+k\tau}\;\longrightarrow\;\frac12\qquad(k\tau=1).$$

The conversions are thus 63 % and 50 %. To reach the plug-flow value, the mixed vessel needs $1/(1+k\tau)=1/e$, or $k\tau=e-1=1.718$. At the same $k$ and $Q$, that means 1.72 times the volume.

**The same result from residence times.** Put a tracer pulse into the mixed vessel and let it wash out without reacting. Its balance, $V\,dc/dt=-Qc$, gives an exponential decay with time constant $\tau$. The distribution of residence times is therefore

$$E(t)=\frac{e^{-t/\tau}}{\tau},\qquad \int_0^\infty tE(t)\,dt=\tau .$$

In a first-order reaction with uniform $k$, a molecule that stays for a time $t$ survives with probability $e^{-kt}$, whatever its neighbours do. The surviving fraction is

$$\int_0^\infty\frac{e^{-t/\tau}}{\tau}e^{-kt}dt=\frac{1/\tau}{1/\tau+k}=\frac1{1+k\tau},$$

as before. A fraction $1-1/e$, or 63 %, of the molecules leaves before the mean time $\tau$. The longer stays of the other 37 % do not make up for this, since $e^{-kt}$ is a convex function and lies above its tangent at $t=\tau$:

$$e^{-kt}\ge e^{-k\tau}\left[1-k(t-\tau)\right].$$

Averaged over any distribution with mean $\tau$, the last term vanishes, and the surviving fraction is at least $e^{-k\tau}$. Under the stated assumptions, plug flow gives the highest conversion for a given mean residence time.

## Comparison of estimate and solution

For the mixed vessel the two agree. For the tube, the estimate $2/3$ is too high by about 5 % of the exact value. The exponential profile sags below the straight line between its end values, so its average lies below their midpoint. By equation (1), the exact average at $k\tau=1$ is $0.632\,c_{\rm in}$, against $0.5\,c_{\rm in}$ in the mixed vessel.

For general $k\tau$ the same estimate reads $X\approx k\tau(1-X/2)$, or

$$X\approx\frac{k\tau}{1+k\tau/2}=k\tau-\frac{(k\tau)^2}{2}+\frac{(k\tau)^3}{4}-\dots$$

The exact series has $(k\tau)^3/6$ as its third term. The estimate is therefore good for small $k\tau$, but it exceeds one for $k\tau>2$, where the midpoint no longer represents the profile.

## Between the two limits

Real vessels mix partly. A one-dimensional model adds diffusion with coefficient $D$ along a vessel of length $L$, in which the gas moves at speed $u=L/\tau$. Scale $c$ by $c_{\rm in}$ and position by $L$, and define ${\rm Pe}=uL/D$. Then

$$\frac{c''}{\rm Pe}-c'-k\tau\,c=0,\qquad c(0)-\frac{c'(0)}{\rm Pe}=1,\qquad c'(1)=0 .$$

The first boundary condition equates the fed flux to the flux just inside. The second states that no diffusion crosses the outlet.

Trying $e^{mx}$ gives $m_\pm={\rm Pe}(1\pm a)/2$ with $a=\sqrt{1+4k\tau/{\rm Pe}}$. The outlet condition is met by

$$c=S\left[(a-1)e^{m_-}e^{m_+x}+(a+1)e^{m_+}e^{m_-x}\right].$$

Since $1-m_\pm/{\rm Pe}=(1\mp a)/2$, the inlet condition fixes $S$:

$$\frac S2\left[(1+a)^2e^{m_+}-(1-a)^2e^{m_-}\right]=1 .$$

At $x=1$ the two terms add to $c(1)=2aS\,e^{m_++m_-}=2aS\,e^{\rm Pe}$. Inserting $S$ and dividing numerator and denominator by $e^{{\rm Pe}/2}$ gives

$$1-X=\frac{4a\,e^{{\rm Pe}/2}}{(1+a)^2e^{a{\rm Pe}/2}-(1-a)^2e^{-a{\rm Pe}/2}} .\tag{2}$$

For large Pe, $a\approx1+2k\tau/{\rm Pe}$. The second term of the denominator vanishes, $4a/(1+a)^2\to1$, and the remaining exponent ${\rm Pe}(1-a)/2$ tends to $-k\tau$. This is plug flow.

For small Pe, the exponent $q=a{\rm Pe}/2$ is small. The denominator divided by $4a$ is

$$\cosh q+\frac{1+a^2}{2a}\sinh q\approx1+\frac{(1+a^2){\rm Pe}}4\to1+k\tau,$$

because $a^2{\rm Pe}={\rm Pe}+4k\tau$. This is the mixed vessel.

## A hafnium precursor at low pressure

Take hafnium tert-butoxide vapour, 1 % in nitrogen. The parameters are round, roughly typical values for hot-wall oxide deposition. The rate constant is modelled by a prefactor of $10^{13}\ \mathrm{s^{-1}}$ and an activation energy of 1.50 eV, which are assumed and not measured.

A tube 5.0 cm wide and 50 cm long has $V=982\ \mathrm{cm^3}$. It is fed with 100 sccm (cubic centimetres per minute, counted at 273.15 K and 1 atm) at 1 Torr. The condition $k\tau=1$ is met at 602.6 K, where the actual flow is

$$Q=\frac{100}{60}\times760\times\frac{602.6}{273.15}\approx2794\ \mathrm{cm^3/s}.$$

Hence $\tau=982/2794\approx0.351$ s, and with $k=2.85\ \mathrm{s^{-1}}$ the product is $2.85\times0.351\approx1.00$.

The mixed vessel is a cubic chamber of the same volume, fed with 10 sccm at 0.1 Torr. Feed and pressure are both ten times smaller, so $Q$ and $\tau$ are unchanged, while $D$ is ten times larger. The rate constant is held equal at both pressures, which ignores any pressure dependence of the unimolecular rate.

**Mixing.** The precursor's diffusion coefficient in nitrogen is assumed to be $0.05\ \mathrm{cm^2/s}$ at 300 K and 1 atm, scaled as $T^{1.75}/p$. The tube then has ${\rm Pe}=55$, and equation (2) lowers its conversion from 63.2 % to 62.6 %. A coefficient 15 % smaller would raise this by about 0.1 point. The chamber has ${\rm Pe}=0.22$ and reaches 50.9 %, so in this one-dimensional estimate diffusion alone mixes it well. The estimate places inlet and outlet on opposite sides; ports close together let feed bypass the chamber and can bring the conversion below 50 %. The tube's parabolic velocity profile would reduce conversion to 55.7 % without diffusion, but with radial diffusion, and axial diffusion left out, the value is 63.1 %. Profile, radial diffusion and axial diffusion together give 62.5 %. The radial diffusion time, radius squared over $D$, is $(2.5\ \mathrm{cm})^2/(129\ \mathrm{cm^2/s})\approx0.05$ s, well below $\tau$.

**Gas expansion.** The overall reaction assumed is

$$\mathrm{Hf(OC_4H_9)_4\to HfO_2(s)+4\,C_4H_8+2\,H_2O} .$$

One gas molecule becomes six, a gain of five. At 1 % feed, $Q=Q_0(1+\varepsilon X)$ with $\varepsilon=5\times0.01=0.05$, where $Q_0$ is the inlet flow. The concentration is now $c=c_{\rm in}(1-X)/(1+\varepsilon X)$. With $\tau=V/Q_0$, the slice balance $Q_0c_{\rm in}\,dX=kc\,dv$ gives

$$k\tau=\int_0^X\left[\frac{1+\varepsilon}{1-X'}-\varepsilon\right]dX'=(1+\varepsilon)\ln\frac1{1-X}-\varepsilon X ,$$

and the mixed balance $Q_0c_{\rm in}X=kcV$ gives $k\tau=X(1+\varepsilon X)/(1-X)$. The conversions fall to 62.6 % and 49.4 %. A concentrated feed would need these equations in place of the simple ones.

**Temperature.** At fixed feed and pressure, 5 K less gives $k\tau=0.79$ and 5 K more gives 1.26. The tube then converts 54.7 % or 71.6 %, and the mixed vessel 44.2 % or 55.7 %. A tube 5 K too cold thus falls slightly below a mixed vessel 5 K too hot. To show the effect of mixing in an experiment, the two temperatures must be matched to much better than this.

Gas entering the tube at 400 K warms with a decay length of about 12 mm, which lowers the plug-flow conversion to roughly 61 % if the inlet plane is held at 400 K. Heat conduction along the tube is strong at this pressure; if it preheats the entering gas instead, the value is about 62 %. Cooling by the reaction, for an assumed 200 kJ/mol, is at most about 0.5 K on the tube axis.

**The real case.** Deposition equipment breaks the assumption of a purely gas-phase reaction, since film growth involves the hot walls. In the tube, a reaction probability of about $9\times10^{-5}$ per wall collision already adds 10 % to $k$. This raises the plug-flow conversion to $1-e^{-1.1}\approx67\ \%$. The wall contribution depends on the ratio of surface to volume, so tube and chamber would no longer share one $k$. Water released by the reaction can also attack the alkoxide, which adds a path that is not first order and is not sized here. The percentages therefore describe the model at its assumed parameters and are not predictions for a particular reactor. The remaining values are in the numerical output below.

## Numbers as computed

```
Tube diameter, length: 5.0, 50.0 cm
Volume of each vessel: 982 cm3
Side of cubic chamber: 9.94 cm
Tube pressure, feed: 1.0 Torr, 100 sccm
Chamber pressure, feed: 0.1 Torr, 10 sccm
Rate prefactor: 1.0e+13 1/s
Activation energy: 1.50 eV
Temperature for k*tau = 1: 602.6 K
Actual gas flow in each vessel: 2794 cm3/s
Mean residence time: 0.3513 s
Rate constant: 2.846 1/s
k*tau: 1.0000 (no unit)
Plug-flow conversion: 63.21 %
Mixed conversion: 50.00 %
Mean concentration / feed, tube: 0.6321 (no unit)
Mean concentration / feed, mixed: 0.5000 (no unit)
Mixed: fraction leaving before tau: 63.21 %
Mixed k*tau to match plug flow: 1.7183 (no unit)
Precursor mole fraction in feed: 1.0 %
Extra gas molecules per decomposition: 5 (count)
Expansion parameter eps: 0.050 (no unit)
With expansion, plug conversion: 62.55 %
With expansion, mixed conversion: 49.39 %
Reference diffusion, 300 K, 1 atm: 0.050 cm2/s
Diffusion coefficient, tube: 129 cm2/s
Diffusion coefficient, chamber: 1288 cm2/s
Pe of tube: 55.3 (no unit)
Pe of chamber: 0.218 (no unit)
Tube conversion with axial diffusion: 62.58 %
Chamber conversion, diffusion mixing: 50.86 %
Tube conversion with laminar profile: 63.11 %
Laminar, no diffusion at all: 55.68 %
At -5 K: k*tau 0.792, plug 54.7 %, mixed 44.2 %
At +5 K: k*tau 1.258, plug 71.6 %, mixed 55.7 %
Inlet gas temperature: 400 K
Gas heating length (1/e): 11.9 mm
Tube conversion with cold entry: 60.6 %
Assumed heat taken up by reaction: 200 kJ/mol
Largest cooling on tube axis: 0.54 K
Tube pressure drop: 0.0020 Torr
Wall reaction probability adding 10 % to k: 8.6e-05 (no unit)
Nitrogen mean free path in chamber: 1.03 mm
```
